\section{Fastest bottom-up filling and its current programme}

A via of uniform cross-section and depth $H$ is filled with metal from its bottom. A suppressor covers the side walls and the surface around the mouth, and it is taken to block deposition there throughout the filling. Growth then occurs only at the bottom, which stays flat. The remaining depth at time $t$ is $h(t)$, with $h(0)=H$.

The following premises and conventions hold throughout.
\begin{itemize}
\item Metal ions reach the bottom by diffusion with constant diffusivity $D$. A supporting electrolyte carries the current in the solution, so migration of the metal ions is left out.
\item Outside the mouth the diffusion path continues as a column of the same cross-section and constant length $d>0$, the boundary layer. At its outer end the ion concentration is the bulk value $C$.
\item $J$ is the molar flux of ions into the bottom, counted positive for deposition. Each ion takes up $n$ electrons, and no other reaction draws current, so the current density, referred to the via's cross-section, is $i=nFJ$ with the Faraday constant $F$.
\item $W$ is the molar volume of the deposited metal.
\item In Problems 1 to 5 the concentration profile is the steady one for the momentary depth. Problem 6 removes this premise.
\end{itemize}

\subsection*{Problem 1: The limit at a given depth}

Find the flux for a given ion concentration $c_b$ at the bottom. Express the ratio $s$ of this flux to the largest possible flux through $c_b$.

\paragraph{Solution.} In the steady state the flux is the same at every height, so the concentration is linear along the path of length $h+d$. It rises from $c_b$ to $C$, and Fick's law gives
\begin{equation}
J=\frac{D\,(C-c_b)}{h+d}.
\end{equation}
Since $c_b$ cannot be negative, the flux is largest at $c_b=0$:
\begin{equation}
J_{\mathrm{lim}}(h)=\frac{DC}{h+d},\qquad s=\frac{J}{J_{\mathrm{lim}}}=1-\frac{c_b}{C}.
\end{equation}
Holding the rate at the fraction $s$ of the limit therefore means holding the bottom concentration at $(1-s)C$. The limit itself rises as the via fills, because the path becomes shorter.

\subsection*{Problem 2: The shortest filling time}

The bottom concentration must not fall below $(1-s)C$, where $0<s\le 1$ is prescribed. Find the shortest filling time among all current programmes that obey this condition, and find the programme that attains it.

\paragraph{Solution.} By Problem 1 the condition is a cap on the flux,
\begin{equation}
J\,(h+d)\le sDC .
\end{equation}
In a time $\mathrm{d}t$ the amount $J\,\mathrm{d}t$ of metal is added per area, with volume $WJ\,\mathrm{d}t$ per area, so
\begin{equation}
\frac{\mathrm{d}h}{\mathrm{d}t}=-WJ .
\end{equation}
Multiplication by $h+d$ turns the cap into a bound that no longer contains the depth:
\begin{equation}
\frac{\mathrm{d}}{\mathrm{d}t}\,\frac{(h+d)^2}{2}=-WJ\,(h+d)\ \ge\ -k,\qquad k=sWDC .
\end{equation}
Let $T$ be the time at which $h=0$ is first reached. Integration from $0$ to $T$ gives
\begin{equation}
\frac{d^2-(H+d)^2}{2}\ge -kT .
\end{equation}
Since $(H+d)^2-d^2=H^2+2Hd$, every admissible programme satisfies
\begin{equation}
T\ \ge\ T_{\min}=\frac{H^2/2+Hd}{sWDC}.
\end{equation}
Equality requires $J(h+d)=sDC$ at almost all times. The fastest programme thus keeps the flux at the fraction $s$ of the momentary limit from beginning to end. Pauses and temporary reductions of the current are covered by the bound, and each of them lengthens the filling.

\subsection*{Problem 3: Depth and current as functions of time}

For the fastest programme find $h(t)$ and $i(t)$. Verify that the charge delivered is the charge needed to fill the via.

\paragraph{Solution.} With equality in the cap, $(h+d)^2/2$ falls at the constant rate $k$. Hence
\begin{equation}
h+d=\sqrt{(H+d)^2-2sWDC\,t},\qquad 0\le t\le T_{\min}.
\end{equation}
The current density is $nF$ times $sDC/(h+d)$:
\begin{equation}
i(t)=\frac{nFsDC}{\sqrt{(H+d)^2-2sWDC\,t}}=\frac{i_0}{\sqrt{1-t/\tau}},
\end{equation}
where
\begin{equation}
i_0=\frac{nFsDC}{H+d},\qquad \tau=\frac{(H+d)^2}{2sWDC}.
\end{equation}
The time $\tau$ exceeds $T_{\min}$ by $d^2/(2k)$, so the current remains finite. It ends at $nFsDC/d$, which is $(H+d)/d$ times its initial value.

The charge per area is
\begin{equation}
\int_0^{T_{\min}} i\,\mathrm{d}t=2i_0\tau\left(1-\sqrt{1-\frac{T_{\min}}{\tau}}\right).
\end{equation}
Here $1-T_{\min}/\tau=d^2/(H+d)^2$, so the bracket equals $H/(H+d)$. With $2i_0\tau=nF(H+d)/W$ the charge is $nFH/W$. This is the charge for $H/W$ moles of metal per area, as required.

\subsection*{Problem 4: Constant current and a staircase}

(a) Find the filling time for the largest constant current that obeys the same cap, and compare it with $T_{\min}$. (b) A power supply delivers $N$ successive constant currents. Choose the steps so that the filling is as fast as possible.

\paragraph{Solution.} (a) The cap $sDC/(h+d)$ is smallest at $h=H$, so the largest admissible constant flux is $sDC/(H+d)$. The bottom then rises at the constant speed $k/(H+d)$, and
\begin{equation}
T_{\mathrm{const}}=\frac{H(H+d)}{sWDC},\qquad
\frac{T_{\mathrm{const}}}{T_{\min}}=\frac{2(H+d)}{H+2d}=1+\frac{H}{H+2d}.
\end{equation}
For $d>0$ the ratio lies between 1 and 2. It approaches 2 for $d/H\to0$ and 1 for $d/H\to\infty$. The gain comes from the part of the diffusion path that disappears during filling.

(b) Let step $j$ begin at the depth $h_j$ and fill the length $\Delta_j$. Within the step the cap is smallest at the start, so the best constant flux is $sDC/(h_j+d)$ and the step lasts $\Delta_j(h_j+d)/k$. The continuous programme covers the same length in
\begin{equation}
\int_{h_j-\Delta_j}^{h_j}\frac{h+d}{k}\,\mathrm{d}h=\frac{\Delta_j(h_j+d)-\Delta_j^2/2}{k}.
\end{equation}
The step therefore costs an extra time $\Delta_j^2/(2k)$. The lengths add up to $H$, so the Cauchy--Schwarz inequality gives $\sum_j\Delta_j^2\ge H^2/N$, with equality for equal lengths. The best staircase has steps of equal depth, not of equal duration, and takes
\begin{equation}
T_N=T_{\min}+\frac{H^2}{2N\,sWDC}.
\end{equation}
For $N=1$ this is $T_{\mathrm{const}}$. The extra time falls as $1/N$.

\subsection*{Problem 5: A programme run with wrong parameters}

The current $i(t)$ of Problem 3 is computed with $D$, $C$ and $d$, but the bath has the values $D'$, $C'$ and $d'$. Find the fraction $s'$ of the true limit at which the bottom works. How thick may the true boundary layer be if $D'C'=DC$?

\paragraph{Solution.} As long as the true limit is not exceeded, the imposed current fixes the growth rate through $\mathrm{d}h/\mathrm{d}t=-Wi/(nF)$. This equation contains no transport parameter of the bath, so $h(t)$ is as planned. The true limit is $D'C'/(h+d')$, and
\begin{equation}
s'(h)=s\,\frac{DC}{D'C'}\,\frac{h+d'}{h+d}.
\end{equation}
An error in $D$ or $C$ changes the fraction by the same factor at every depth. An error in $d$ acts through
\begin{equation}
\frac{h+d'}{h+d}=1+\frac{d'-d}{h+d}.
\end{equation}
For $d'>d$ this factor grows as the via fills and reaches $d'/d$ at $h=0$. With $D'C'=DC$ the condition $s'\le1$ at all depths becomes
\begin{equation}
d'\le \frac{d}{s}.
\end{equation}
For a thicker layer the programme meets the true limit before the via is full.

\subsection*{Problem 6: The moving bottom}

Drop the premise of a steady profile. The growing metal pushes the liquid column ahead of it at the speed of the bottom, and the volume change of the solution on losing ions is left out. The bottom concentration is held at $(1-s)C$. Find a solution in which $L=h+d$ still obeys a square-root law, and find the change in filling time.

\paragraph{Solution.} Let $y$ be the distance from the moving bottom. In this frame the liquid is at rest, so
\begin{equation}
\frac{\partial c}{\partial t}=D\frac{\partial^2 c}{\partial y^2},\qquad 0<y<L(t),
\end{equation}
with $c=(1-s)C$ at $y=0$, $c=C$ at $y=L$, and
\begin{equation}
\frac{\mathrm{d}L}{\mathrm{d}t}=-WD\left.\frac{\partial c}{\partial y}\right|_{y=0}.
\end{equation}
Try $c=C\,g(\eta)$ with $\eta=y/L$ and $L\,\mathrm{d}L/\mathrm{d}t=-\kappa D$, where $\kappa$ is a constant. The time derivative at fixed $y$ is $C\kappa D\,\eta g'/L^2$, and the diffusion equation becomes
\begin{equation}
g''=\kappa\,\eta\,g'\quad\Longrightarrow\quad g'=B\,e^{\kappa\eta^2/2}.
\end{equation}
The growth condition gives $\kappa D=WDCB$, so $B=\kappa/(WC)$. The two concentrations require $g(1)-g(0)=s$, hence
\begin{equation}
\kappa\,M(\kappa)=sWC,\qquad M(\kappa)=\int_0^1 e^{\kappa\eta^2/2}\,\mathrm{d}\eta .
\end{equation}
The left side increases from zero without bound for $\kappa>0$, so there is one positive root. The solution belongs to a filling that starts with the profile $g$. It obeys $L^2=(H+d)^2-2\kappa Dt$, and its filling time is
\begin{equation}
T=\frac{H^2/2+Hd}{\kappa D}=M(\kappa)\,T_{\min}.
\end{equation}
Since $M(\kappa)>1$, the moving bottom lengthens the filling. Expanding the exponential gives $M=1+\kappa/6+\dots$, and $\kappa=sWC$ to lowest order, so
\begin{equation}
\frac{T}{T_{\min}}=1+\frac{sWC}{6}+O\!\left((sWC)^2\right).
\end{equation}
The steady-profile result is thus the limit of small $sWC$. This product is $s$ times the ratio of the ion concentration in the bath to the molar density of the metal.

\subsection*{Problem 7: A deep copper via}

A copper via of depth $H=$ 100 $\mu$m is filled from one molar copper sulfate, so $C=$ 1000 mol/m$^3$ and $n=2$. The prescribed fraction is $s=$ 0.5. Assumed model parameters are a molar volume $W=$ 7 cm$^3$/mol, a diffusivity $D=$ 500 $\mu$m$^2$/s and a boundary layer $d=$ 20 $\mu$m. Find the filling time, the current programme, a staircase of four currents, the tolerance for the boundary layer and the correction for the moving bottom.

\paragraph{Solution.} All results are those of the model with these assumed parameters. The rate constant is $k=sWDC=$ 1.75 $\mu$m$^2$/s. Problem 2 gives
\begin{equation}
T_{\min}=\frac{H^2/2+Hd}{k},
\end{equation}
which is 66.7 min. The constant current set by the initial limit needs 114 min, longer by the factor 1.71.

The fastest programme starts at $i_0=$ 40.2 mA/cm$^2$ and follows
\begin{equation}
i(t)=\frac{i_0}{\sqrt{1-t/\tau}}
\end{equation}
with $\tau=$ 68.6 min. It ends at 241 mA/cm$^2$. After half the filling time the remaining depth is 66.0 $\mu$m, more than half of $H$, because the bottom accelerates.

For the staircase the depth is divided into four equal parts. The current of each step is $nFsDC/(h_j+d)$, and its duration is $(H/4)(h_j+d)/k$:

\begin{center}
\begin{tabular}{cccc}
Step & Starting depth ($\mu$m) & Current density (mA/cm$^2$) & Duration (min)\\
\hline
1 & 100 & 40.2 & 28.6\\
2 & 75 & 50.8 & 22.6\\
3 & 50 & 68.9 & 16.7\\
4 & 25 & 107 & 10.7
\end{tabular}
\end{center}

The total is 78.6 min, which exceeds $T_{\min}$ by 11.9 min. Four currents therefore recover three quarters of the time that separates the constant current from the fastest programme, since the extra time is proportional to $1/N$.

By Problem 5 the continuous programme stays within the true limit up to a boundary layer of $d/s=$ 40 $\mu$m, provided $D$ and $C$ have their planned values.

For the moving bottom, $sWC=$ 0.00350. The root of $\kappa M(\kappa)=sWC$ gives a filling time longer than $T_{\min}$ by 0.0583 per cent. For a filling that starts with the profile $g$ of Problem 6, the steady-profile premise thus changes the filling time by less than a thousandth.